# Why Square-Well Spectra Could Not Separate 85:15 from 60:40 Band Offsets: test program

```python
"""Why square-well spectra fix the GaAs/AlGaAs band-offset partition poorly.

Result under test: a level E in a well of depth V obeys dE/dV = probability
in the barrier. For same-index lines the electron and hole responses to the
partition Q (conduction step / gap difference) oppose each other, so the
line energy is a flat, concave function of Q with a maximum at Q_star.
A parabolic well has d ln E / d ln V = 1/2 and separates the two ladders.

Symbols: L width (nm), V depth (eV), D gap difference (eV), masses in units
of the free-electron mass, mw in the well and mb in the barrier.
Energies are in eV inside the program and mostly printed in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, least_squares, minimize_scalar

# hbar^2 / (2 m0) in eV nm^2
C = const.hbar**2 / (2 * const.m_e * const.e) * 1e18

# Rough parameters for GaAs / Al0.3Ga0.7As. D is close to the room-temperature
# gap difference; low-temperature gap fits give about 0.42 eV. Fitting such
# data with D = 0.37 eV biases Q strongly upward.
D, GAP, EPS = 0.37, 1.52, 12.9
WIDTH, PAR_WIDTH, SPACER = 20.0, 50.0, 20.0
MONOLAYER = 0.283
EL, HH, LH = (0.067, 0.092), (0.34, 0.38), (0.094, 0.107)
Q_NEW, Q_OLD = 0.60, 0.85


def level(V, L, masses, n, gap_w=np.inf, gap_b=np.inf):
    """n-th level of the square well; finite gaps switch on nonparabolicity."""
    def mismatch(E):
        mw = masses[0] * (1 + E / gap_w)
        mb = masses[1] * (1 - (V - E) / gap_b)
        r = np.sqrt(mb / mw * E / (V - E))
        return np.sqrt(mw * E / C) * L + 2 * np.arctan(r) - n * np.pi
    top = V * (1 - 1e-12)
    if mismatch(top) <= 0:
        return V                     # level not bound: continuum edge
    return brentq(mismatch, 1e-12, top, xtol=1e-15)


def barrier_share(V, L, masses, n):
    """Closed form of dE/dV from the matching condition."""
    E = level(V, L, masses, n)
    ratio = masses[1] / masses[0]
    r = np.sqrt(ratio * E / (V - E))
    g = ratio / ((V - E)**2 * r * (1 + r * r))
    kL = np.sqrt(masses[0] * E / C) * L
    return g * E / (kL / (2 * E) + g * V)


def grid_states(potential, mass, h, count):
    """Lowest states of -C d/dz (1/m) d/dz + V on cell-centred points."""
    half = 0.5 * (mass[1:] + mass[:-1])
    inner = C / (h * h * half)
    left = np.concatenate(([C / (h * h * mass[0])], inner))
    right = np.concatenate((inner, [C / (h * h * mass[-1])]))
    return eigh_tridiagonal(left + right + potential, -inner,
                            select="i", select_range=(0, count - 1))


def cells(half_box, h):
    count = int(round(2 * half_box / h))
    return (np.arange(count) + 0.5) * h - half_box


def square_on_grid(V, L, masses, h, count=4):
    z = cells(L / 2 + 20.0, h)
    outside = np.abs(z) > L / 2
    E, psi = grid_states(np.where(outside, V, 0.0),
                         np.where(outside, masses[1], masses[0]), h, count)
    return E, np.sum(psi[outside]**2, axis=0)


def parabola_on_grid(V, mass, count=3, h=0.05):
    z = cells(PAR_WIDTH / 2 + 20.0, h)
    u = np.minimum((2 * z / PAR_WIDTH)**2, 1.0)
    return grid_states(V * u, np.full(z.size, mass), h, count)[0]


def parabola_full(V, n, h=0.05):
    """Electron level with graded and energy-dependent mass."""
    z = cells(PAR_WIDTH / 2 + 20.0, h)
    u = np.minimum((2 * z / PAR_WIDTH)**2, 1.0)
    E = 0.0
    for _ in range(15):
        mass = (EL[0] + (EL[1] - EL[0]) * u)
        mass = mass * (1 + (E - V * u) / (GAP + D * u))
        E = grid_states(V * u, mass, h, n)[0][n - 1]
    return E


def line(Q, L, hole, n):
    return level(Q * D, L, EL, n) + level((1 - Q) * D, L, hole, n)


def hh_lines(Q, L, hole=HH):
    return 1e3 * np.array([line(Q, L, hole, n) for n in (1, 2, 3, 4)])


def all_lines(Q, L, scale_lh=1.0):
    light = tuple(scale_lh * m for m in LH)
    low = [1e3 * line(Q, L, light, n) for n in (1, 2)]
    return np.concatenate((hh_lines(Q, L), low))


def rms(x):
    return float(np.sqrt(np.mean(np.square(x))))


# --- levels and dE/dV against direct diagonalization -----------------------
mesh_shift = 0.0
for V, masses in ((Q_NEW * D, EL), (Q_OLD * D, EL),
                  ((1 - Q_NEW) * D, HH), ((1 - Q_OLD) * D, HH)):
    E_fine, share = square_on_grid(V, WIDTH, masses, 0.02)
    E_coarse, _ = square_on_grid(V, WIDTH, masses, 0.04)
    mesh_shift = max(mesh_shift, np.max(np.abs(E_fine - E_coarse)) * 1e3)
    for n in (1, 2, 3, 4):
        assert abs(level(V, WIDTH, masses, n) - E_fine[n - 1]) < 2e-5
        assert abs(barrier_share(V, WIDTH, masses, n) - share[n - 1]) < 5e-4
        step = 1e-4 * V
        slope = (level(V + step, WIDTH, masses, n)
                 - level(V - step, WIDTH, masses, n)) / (2 * step)
        assert abs(slope - share[n - 1]) < 5e-4

# --- deep-well expansion ----------------------------------------------------
V_e = Q_NEW * D
delta = np.sqrt(C * EL[1] / V_e) / EL[0]
E_deep = C * np.pi**2 / (EL[0] * (WIDTH + 2 * delta)**2)
share_deep = 2 * delta * E_deep / (V_e * (WIDTH + 2 * delta))
E_1 = level(V_e, WIDTH, EL, 1)
share_1 = barrier_share(V_e, WIDTH, EL, 1)
assert abs(E_deep / E_1 - 1) < 0.01
assert abs(share_deep / share_1 - 1) < 0.05
wide_ratio = (barrier_share(V_e, 400.0, EL, 1)
              / barrier_share(V_e, 200.0, EL, 1))
assert abs(wide_ratio - 1 / 8) < 0.006     # inverse cube of the width

# --- concavity and the stationary partition --------------------------------
Q_grid = np.linspace(0.42, 0.90, 49)
for n in (1, 2, 3, 4):
    curve = np.array([line(Q, WIDTH, HH, n) for Q in Q_grid])
    assert np.all(np.diff(curve, 2) < 0)


def stationary(L, n):
    return brentq(lambda Q: barrier_share(Q * D, L, EL, n)
                  - barrier_share((1 - Q) * D, L, HH, n), 0.5, 0.88)


odds = (np.sqrt(EL[1] / HH[1]) * (HH[0] / EL[0])**2)**(2 / 3)
Q_deep = odds / (1 + odds)
Q_star = [stationary(WIDTH, n) for n in (1, 2, 3, 4)]
assert abs(stationary(200.0, 1) - Q_deep) < 0.003
assert abs(Q_star[0] - Q_deep) < 0.02

# --- can an 85:15 model imitate a 60:40 well? -------------------------------
lines_new, lines_old = hh_lines(Q_NEW, WIDTH), hh_lines(Q_OLD, WIDTH)
raw = rms(lines_old - lines_new)
fit_L = least_squares(lambda p: hh_lines(Q_OLD, WIDTH * p[0]) - lines_new,
                      [1.0], diff_step=1e-4)
res_L = rms(fit_L.fun)
assert res_L < 1.0 and res_L < raw / 3

# Width and heavy-hole mass change the heavy-hole lines in nearly the same
# pattern, so these lines cannot determine both.
by_width = hh_lines(Q_OLD, WIDTH * 1.001) - hh_lines(Q_OLD, WIDTH * 0.999)
by_mass = (hh_lines(Q_OLD, WIDTH, tuple(1.001 * m for m in HH))
           - hh_lines(Q_OLD, WIDTH, tuple(0.999 * m for m in HH)))
overlap = by_width @ by_mass / np.sqrt((by_width @ by_width)
                                       * (by_mass @ by_mass))
assert overlap > 0.99

target = all_lines(Q_NEW, WIDTH)
fit_six = least_squares(lambda p: all_lines(Q_OLD, WIDTH * p[0]) - target,
                        [1.0], diff_step=1e-4)
fit_mass = least_squares(
    lambda p: all_lines(Q_OLD, WIDTH * p[0], p[1]) - target,
    [1.0, 1.0], bounds=([0.8, 0.4], [1.2, 2.0]), diff_step=1e-4)
assert rms(fit_mass.fun) < 1.0
assert rms(fit_mass.fun) < rms(fit_six.fun)


def fitted_Q(width_error):
    # The misfit can have two minima in Q; this search returns only one.
    # At +0.283 nm the other one, near Q = 0.90, fits slightly better.
    cost = lambda Q: np.sum((hh_lines(Q, WIDTH + width_error)
                             - lines_new)**2)
    return minimize_scalar(cost, bounds=(0.36, 0.92), method="bounded",
                           options={"xatol": 1e-6}).x


errors = (-MONOLAYER, 0.0, MONOLAYER, 0.4, 0.6)
Q_fits = [fitted_Q(err) for err in errors]
assert abs(Q_fits[1] - Q_NEW) < 1e-3
assert Q_fits[0] < Q_NEW and Q_fits[2] > 0.65
assert 0.75 < Q_fits[4] < 0.90             # saturates near the maximum

# --- parabolic wells ---------------------------------------------------------
par = {}
for Q in (Q_NEW, Q_OLD):
    e, h = parabola_on_grid(Q * D, EL[0]), parabola_on_grid((1 - Q) * D, HH[0])
    for levels, V, m in ((e, Q * D, EL[0]), (h, (1 - Q) * D, HH[0])):
        quantum = np.sqrt(16 * V * C / (m * PAR_WIDTH**2))
        assert np.allclose(levels, quantum * np.array([0.5, 1.5, 2.5]),
                           rtol=2e-3)
    par[Q] = ((e[2] - e[0]) * 1e3, (h[2] - h[0]) * 1e3)
up = parabola_on_grid(V_e * 1.01, EL[0])[0]
down = parabola_on_grid(V_e * 0.99, EL[0])[0]
log_par = np.log(up / down) / np.log(1.01 / 0.99)
log_square = V_e * share_1 / E_1
assert abs(log_par - 0.5) < 0.005 and log_square < 0.25


def Q_from_spacing(two_quanta_eV, L=PAR_WIDTH):
    return EL[0] * L**2 * (two_quanta_eV / 2)**2 / (16 * C * D)


Q_back = Q_from_spacing(par[Q_NEW][0] * 1e-3)
Q_back_width = Q_from_spacing(par[Q_NEW][0] * 1e-3, PAR_WIDTH + MONOLAYER)
full_gap = parabola_full(V_e, 3) - parabola_full(V_e, 1)
Q_back_full = Q_from_spacing(full_gap)
assert abs(Q_back - Q_NEW) < 0.005
assert abs(Q_back_full - Q_NEW) < 0.12     # model bias far below 0.25

sq = {}
for Q in (Q_NEW, Q_OLD):
    sq[Q] = tuple(1e3 * (level(V, WIDTH, m, 3) - level(V, WIDTH, m, 1))
                  for V, m in ((Q * D, EL), ((1 - Q) * D, HH)))

# --- sizes of neglected effects ---------------------------------------------
bent = {Q: level(Q * D, WIDTH, EL, 4, GAP, GAP + D) for Q in (Q_NEW, Q_OLD)}
E_e4 = level(V_e, WIDTH, EL, 4)
hole_change = (level((1 - Q_OLD) * D, WIDTH, HH, 4)
               - level((1 - Q_NEW) * D, WIDTH, HH, 4))
bent_shift = 1e3 * (bent[Q_OLD] - bent[Q_NEW] + hole_change)
# The exciton estimate uses the growth-direction heavy-hole mass. With the
# in-plane mass of about 0.11 the two-dimensional limit is about 13.6 meV.
reduced = 1 / (1 / EL[0] + 1 / HH[0])
rydberg = const.value("Rydberg constant times hc in eV") * reduced / EPS**2
leak = np.exp(-np.sqrt(EL[1] * (V_e - E_e4) / C) * SPACER)
thermal = const.k * 10.0 / const.e

# --- printed numbers ----------------------------------------------------------
print(f"gap difference D = {D:.2f} eV, GaAs gap = {GAP:.2f} eV")
print(f"square width = {WIDTH:.1f} nm, parabolic width = {PAR_WIDTH:.1f} nm")
print(f"masses well/barrier (m0): e {EL}, hh {HH}, lh {LH}")
for Q in (Q_NEW, Q_OLD):
    print(f"Q={Q:.2f}: steps e {Q*D*1e3:.1f}, h {(1-Q)*D*1e3:.1f} meV")
print("hh lines above GaAs gap, exciton binding left out:")
for n in (1, 2, 3, 4):
    parts = [1e3 * (level(Q_OLD * a + b, WIDTH, m, n)
                    - level(Q_NEW * a + b, WIDTH, m, n))
             for a, b, m in ((D, 0.0, EL), (-D, D, HH))]
    print(f" n={n}: Q=0.60 {lines_new[n-1]:.2f}, Q=0.85 {lines_old[n-1]:.2f},"
          f" change {lines_old[n-1]-lines_new[n-1]:+.2f}"
          f" (e {parts[0]:+.2f}, h {parts[1]:+.2f}) meV")
for n in (1, 4):
    print(f"barrier probability at Q=0.60, n={n}:"
          f" e {barrier_share(V_e, WIDTH, EL, n):.4f},"
          f" hh {barrier_share(D - V_e, WIDTH, HH, n):.4f}")
print(f"electron n=1, Q=0.60: delta {delta:.3f} nm, E exact {E_1*1e3:.3f},"
      f" deep formula {E_deep*1e3:.3f} meV")
print(f"its barrier probability by deep formula = {share_deep:.4f}")
print(f"barrier probability ratio, 400 nm to 200 nm well = {wide_ratio:.4f}")
print(f"Q_star deep limit = {Q_deep:.3f}")
print("Q_star at 20 nm, n=1..4 = " + ", ".join(f"{q:.3f}" for q in Q_star))
print(f"hh rms misfit, Q=0.85, same width = {raw:.2f} meV")
print(f"hh rms misfit, width refitted = {res_L:.2f} meV,"
      f" width {WIDTH*fit_L.x[0]:.3f} nm")
print(f"overlap of width and hh-mass patterns (1 = same) = {overlap:.5f}")
print(f"4 hh + 2 lh lines, width refitted: rms {rms(fit_six.fun):.2f} meV,"
      f" width {WIDTH*fit_six.x[0]:.3f} nm")
print(f"same, lh mass also free: rms {rms(fit_mass.fun):.2f} meV,"
      f" width {WIDTH*fit_mass.x[0]:.3f} nm")
print(f" fitted lh well mass = {LH[0]*fit_mass.x[1]:.4f} m0"
      f" ({100*(fit_mass.x[1]-1):+.1f} %)")
for err, q in zip(errors, Q_fits):
    print(f"assumed minus true width {err:+.3f} nm: Q at a misfit minimum = {q:.3f}")
print(f"dlnE/dlnV, electron n=1: square {log_square:.3f},"
      f" parabolic {log_par:.3f}")
for name, table in (("square", sq), ("parabolic", par)):
    for i, band in enumerate(("electron", "heavy hole")):
        a, b = table[Q_NEW][i], table[Q_OLD][i]
        print(f"{name} {band} E3-E1: Q=0.60 {a:.2f}, Q=0.85 {b:.2f} meV"
              f" ({100*(b/a-1):+.1f} %)")
    a, b = sum(table[Q_NEW]), sum(table[Q_OLD])
    print(f"{name} same-index line 3 minus line 1: {a:.2f}, {b:.2f} meV"
          f" ({100*(b/a-1):+.1f} %)")
print(f"Q recovered from parabolic electron spacing = {Q_back:.3f}")
print(f" with width one monolayer too large = {Q_back_width:.3f}")
print(f" if graded mass and nonparabolicity are ignored = {Q_back_full:.3f}")
print(f"nonparabolic shift, square electron n=4, Q=0.60 ="
      f" {(bent[Q_NEW]-E_e4)*1e3:+.2f} meV")
print(f"n=4 line change 0.60 to 0.85 with nonparabolicity ="
      f" {bent_shift:+.2f} meV")
print(f"exciton binding limits (growth-direction hh mass): bulk {rydberg*1e3:.2f},"
      f" two-dimensional {4*rydberg*1e3:.2f} meV")
print(f"electron n=4 amplitude decay over {SPACER:.0f} nm barrier = {leak:.1e}")
print(f"thermal energy at 10 K = {thermal*1e3:.2f} meV")
print(f"largest level shift, mesh 0.04 to 0.02 nm = {mesh_shift:.5f} meV")
print("verified")
```

Output:

```
gap difference D = 0.37 eV, GaAs gap = 1.52 eV
square width = 20.0 nm, parabolic width = 50.0 nm
masses well/barrier (m0): e (0.067, 0.092), hh (0.34, 0.38), lh (0.094, 0.107)
Q=0.60: steps e 222.0, h 148.0 meV
Q=0.85: steps e 314.5, h 55.5 meV
hh lines above GaAs gap, exciton binding left out:
 n=1: Q=0.60 12.26, Q=0.85 12.55, change +0.29 (e +0.52, h -0.23) meV
 n=2: Q=0.60 48.94, Q=0.85 50.12, change +1.19 (e +2.13, h -0.95) meV
 n=3: Q=0.60 109.50, Q=0.85 112.30, change +2.80 (e +5.04, h -2.24) meV
 n=4: Q=0.60 192.00, Q=0.85 197.90, change +5.90 (e +10.28, h -4.38) meV
barrier probability at Q=0.60, n=1: e 0.0071, hh 0.0013
barrier probability at Q=0.60, n=4: e 0.1490, hh 0.0233
electron n=1, Q=0.60: delta 1.875 nm, E exact 9.943, deep formula 9.949 meV
its barrier probability by deep formula = 0.0071
barrier probability ratio, 400 nm to 200 nm well = 0.1285
Q_star deep limit = 0.845
Q_star at 20 nm, n=1..4 = 0.841, 0.839, 0.836, 0.832
hh rms misfit, Q=0.85, same width = 3.32 meV
hh rms misfit, width refitted = 0.30 meV, width 20.344 nm
overlap of width and hh-mass patterns (1 = same) = 0.99995
4 hh + 2 lh lines, width refitted: rms 2.01 meV, width 20.274 nm
same, lh mass also free: rms 0.26 meV, width 20.344 nm
 fitted lh well mass = 0.0718 m0 (-23.6 %)
assumed minus true width -0.283 nm: Q at a misfit minimum = 0.519
assumed minus true width +0.000 nm: Q at a misfit minimum = 0.600
assumed minus true width +0.283 nm: Q at a misfit minimum = 0.740
assumed minus true width +0.400 nm: Q at a misfit minimum = 0.834
assumed minus true width +0.600 nm: Q at a misfit minimum = 0.834
dlnE/dlnV, electron n=1: square 0.159, parabolic 0.500
square electron E3-E1: Q=0.60 78.76, Q=0.85 83.28 meV (+5.7 %)
square heavy hole E3-E1: Q=0.60 18.48, Q=0.85 16.47 meV (-10.9 %)
square same-index line 3 minus line 1: 97.24, 99.75 meV (+2.6 %)
parabolic electron E3-E1: Q=0.60 56.85, Q=0.85 67.66 meV (+19.0 %)
parabolic heavy hole E3-E1: Q=0.60 20.60, Q=0.85 12.62 meV (-38.8 %)
parabolic same-index line 3 minus line 1: 77.45, 80.28 meV (+3.7 %)
Q recovered from parabolic electron spacing = 0.600
 with width one monolayer too large = 0.607
 if graded mass and nonparabolicity are ignored = 0.558
nonparabolic shift, square electron n=4, Q=0.60 = -9.56 meV
n=4 line change 0.60 to 0.85 with nonparabolicity = +4.67 meV
exciton binding limits (growth-direction hh mass): bulk 4.58, two-dimensional 18.30 meV
electron n=4 amplitude decay over 20 nm barrier = 3.2e-04
thermal energy at 10 K = 0.86 meV
largest level shift, mesh 0.04 to 0.02 nm = 0.00650 meV
verified
```
